Pressure and the rate of silicon solid-phase epitaxy at 550 °C

**Question**

I am working on the regrowth of amorphous layers left by ion implantation in silicon. An exercise gives an activation volume of −3.3 cm³/mol and asks me to show that 1 GPa of hydrostatic pressure speeds solid-phase epitaxy at 550 °C by about 1.6 times.

I know that the rate contains a Boltzmann factor, so I wrote exp(PΔV*/RT). That gives about 0.62, a slowdown. Changing the sign gives the requested answer, but I want to know why that sign is right. I also don't see what a negative volume means here. Is it just the volume lost when amorphous silicon becomes crystal? And if the density difference also changes the driving force, do I need another factor for that?

**Answer**

The sign follows from the work done against the pressure when the system reaches its transition state. The activation volume belongs to that state, not to the finished crystal. Whether the driving force needs its own factor depends on how the activation volume was defined.

**What is being compared**

Let v be the speed of the crystal–amorphous interface. We compare v at pressure P with v at zero pressure, holding temperature, crystal face, doping and impurity content fixed. Atmospheric pressure, about 10⁻⁴ GPa, counts as zero. The apparent activation volume is defined from the whole growth rate:

ΔV* = −RT (∂ln v/∂P)_T.

"Per mole" means per mole of rate-limiting events. It does not mean per mole of atoms crystallized, since one event may let several atoms join the crystal.

**Where the minus sign comes from**

Consider a region that contains one event and all the surrounding solid that relaxes with it, so that its volume change is that of the whole sample. Let U(V) be its free energy at fixed volume V and temperature T. At constant pressure, a state of volume V has the statistical weight exp[−(U + PV)/k_BT], because making room for the volume V costs the work PV. Summing over volumes gives

Z(P) = ∫ dV exp{−[U(V) + PV]/k_BT}.

The transition state has its own free energy U‡(V) and its own sum Z‡(P), with motion along the reaction path left out. Transition-state theory then gives the event rate

k = (k_BT/h) Z‡/Z,

up to a constant factor that cancels when two pressures are compared. I assume that the fraction of crossings that succeed does not depend on pressure.

Now differentiate ln Z. Pressure appears only in the term PV, so each weight is multiplied by −V/k_BT:

∂ln Z/∂P = (1/Z) ∫ dV (−V/k_BT) exp[−(U + PV)/k_BT] = −⟨V⟩/k_BT.

The same holds for Z‡. Since ln k = ln Z‡ − ln Z + constant,

∂ln k/∂P = −(⟨V⟩‡ − ⟨V⟩)/k_BT.

The activation volume of the event is therefore the mean volume of the transition state minus that of the starting state. If the transition state is smaller, the difference is negative and the slope of ln k is positive. The surroundings then do work on the region as it climbs the barrier, and pressure speeds the event. Your exponent had the sign of the work reversed.

**From the slope to the ratio**

Return to the apparent activation volume of the whole rate. Its definition rearranges to

(∂ln v/∂P)_T = −ΔV*/RT.

Take ΔV* as constant between zero pressure and P, and integrate at fixed T:

ln v(P) − ln v(0) = −(ΔV*/RT) ∫₀ᴾ dP′ = −PΔV*/RT,

v(P)/v(0) = exp(−PΔV*/RT).

For the units, 1 GPa·cm³/mol = 10⁹ Pa × 10⁻⁶ m³/mol = 1000 J/mol. The temperature must be in kelvin: 550 °C is 823.15 K. Hence

PΔV* = 1 × (−3.3) × 1000 J/mol = −3300 J/mol,

RT = 6844 J/mol,

−PΔV*/RT = 3300/6844 = 0.482,

v(P)/v(0) = exp(0.482) = 1.62.

This is the factor of about 1.6 that you were asked to show. Rounding the activation volume to two figures allows anything from −3.25 to −3.35 cm³/mol, which gives ratios from 1.61 to 1.63.

The small-pressure form, v(P)/v(0) ≈ 1 − PΔV*/RT, would give 1.48. The exponent is already too large for that approximation. If ΔV* stays constant, doubling the pressure squares the ratio. If ΔV* is also independent of temperature, the ratio at fixed pressure moves towards 1 as the temperature rises, because the same work is divided by a larger RT.

**What the negative volume means**

Dividing by Avogadro's number gives −5.48 Å³ per event. An atom in crystalline silicon occupies 20.02 Å³ at room temperature, and thermal expansion up to 550 °C adds less than 1%, so the activation volume is −0.27 of an atomic volume. This is a difference between two states of a region, so nothing has a negative size. The number alone does not tell us which atomic rearrangement is responsible.

It is also not the volume lost on crystallization. Take amorphous silicon to be 1.8% less dense than the crystal, a rough typical value. With V_c the volume per atom in the crystal and V_a that in the amorphous phase,

V_a = V_c/(1 − 0.018),

V_a − V_c = 20.02 Å³ × 0.018/0.982 = 0.37 Å³.

Crystallization thus changes the volume by −0.37 Å³ per atom, about one fifteenth of the activation volume per event. The ratio alone would prove little, since one event may add several atoms to the crystal. What separates the two volumes is their meaning: the volume change on crystallization compares the two end states, while the activation volume compares the starting state with the top of the barrier.

**Does the driving force need another factor?**

Suppose each forward event adds one atom to the crystal and advances the front by a length λ, and backward events undo this. If the rates are k₊ and k₋, then

v = λ(k₊ − k₋).

Let Δg be the free energy per atom of the amorphous phase minus that of the crystal. Detailed balance requires k₋/k₊ = exp(−Δg/k_BT), so

v = λk₊f, with f = 1 − exp(−Δg/k_BT).

Taking the logarithm and differentiating shows what the apparent activation volume contains. Per event,

ΔV* = ΔV₊ − k_BT ∂ln λ/∂P − k_BT ∂ln f/∂P,

where ΔV₊ belongs to the forward event alone. For the last term, set x = Δg/k_BT. Then

∂ln f/∂x = exp(−x)/[1 − exp(−x)] = 1/[exp(x) − 1].

At fixed temperature ∂Δg/∂P = V_a − V_c, so ∂x/∂P = (V_a − V_c)/k_BT. The driving force therefore contributes

−k_BT ∂ln f/∂P = −(V_a − V_c)/[exp(x) − 1].

With a rough driving force of 0.10 eV per atom and k_BT = 0.0709 eV, x = 1.41 and this contribution is about −0.12 Å³. It is negative because pressure favours the denser crystal.

If −3.3 cm³/mol came from the slope of the measured growth rate, this contribution is already inside it, and a second factor would count it twice. If the number instead described the forward event alone, you would need the extra factor f(P)/f(0). With V_a − V_c held constant, f rises from 0.756 to 0.764, a factor of 1.010, which alone would give 1.62 × 1.010 = 1.64. The step length λ also shrinks, by about 0.3% at 1 GPa, and this brings the ratio to 1.63. Either reading gives about 1.6.

**What it means for a layer**

Take an amorphous layer 200 nm thick on a (001) wafer, with a zero-pressure growth rate of 8 nm/min. At 1 GPa and the same temperature,

v(P) = 8 nm/min × 1.62 = 13.0 nm/min.

If the front moves at constant speed from the start, regrowth takes

200/8 = 25.0 min at zero pressure,

200/13.0 = 15.4 min at 1 GPa.

One can also ask how much heating would give the same speed without pressure. Let E be the zero-pressure activation energy, and treat E and the prefactor A as constant over the small temperature interval. With ΔV* now per event, the heated temperature T′ must satisfy

A exp(−E/k_BT′) = A exp[−(E + PΔV*)/k_BT].

Equating the exponents gives E/T′ = (E + PΔV*)/T, and therefore

T′ = TE/(E + PΔV*).

For E = 2.7 eV and PΔV* = −0.0342 eV,

T′ = 823.15 K × 2.7/2.6658 = 833.7 K.

The pressure has the effect of about 10.6 K of heating. This makes temperature control critical in a measurement. If the pressurized sample were 5 K hotter than the reference at 550 °C, that error alone would raise its rate by a factor of about 1.25. For an unpressurized sample, whose barrier is slightly higher, the factor is 1.26.

**How good is a constant activation volume?**

The activation volume changes with pressure if the transition state and the starting state shrink by different amounts. Differentiating the mean volume once more gives

∂⟨V⟩/∂P = −(⟨V²⟩ − ⟨V⟩²)/k_BT.

Write the magnitude of this slope as κV, where κ is the compressibility. The second derivative of ln k is then

∂²ln k/∂P² = −(1/k_BT)[−(κV)‡ + κV] = [(κV)‡ − κV]/k_BT.

A Taylor expansion to second order therefore reads

ln[k(P)/k(0)] ≈ −PΔV₀/k_BT + P²[(κV)‡ − κV]/(2k_BT),

where ΔV₀ is the difference of mean volumes at zero pressure. If the transition state has the larger κV, it shrinks more under pressure, and the speed-up grows faster than the simple exponential. Being softer is not enough when the transition state is also smaller: its larger compressibility must outweigh its smaller volume.

To size the second term, I let the pressure act directly on a region of ten atoms, leaving out the solid around it, with

U(V) = ½BV₀[ln(V/V₀)]²,

where V₀ is the volume of lowest U and B = 98 GPa is a rough bulk modulus of silicon. The transition state has V₀ smaller by 5.48 Å³ and a modulus 10% lower. The region size and the softening are illustrative assumptions, so the result is an estimate and not a bound.

Integrating the partition functions numerically at 0 and 1 GPa gives a full change in ln k of 0.4876. The linear term is 0.4805 and the quadratic term 0.0073, which add up to 0.4878. In this model the curvature changes the rate by 0.7%. That figure depends strongly on the assumptions: a region of thirty atoms gives a quadratic term of 0.027, and a softening of 30% in the ten-atom region gives 0.035. At 0.5 GPa, the numerical slope of ln k gives an activation volume of −5.542 Å³, and the difference of the mean volumes gives the same value. This tests the identity that fixed the sign.

The linear term is slightly below the earlier 0.482 because thermal motion shifts the mean volumes away from V₀. With s = ln(V/V₀) and σ² = k_BT/(BV₀), the integrals at zero pressure are Gaussian:

⟨V⟩ = V₀ ∫ds exp(2s − s²/2σ²) / ∫ds exp(s − s²/2σ²) = V₀ exp(3σ²/2).

For small σ² the shift is 3k_BT/(2B), which is larger for the softer transition state. The two mean volumes are therefore slightly closer together than the two values of V₀.

**The real case**

The growth rate and activation energy used here are rough values for undoped silicon on a (001) face. Dopants and impurities can change the rate considerably, so the two samples must match. The ratio does not depend on the chosen 8 nm/min, but it does depend on the activation volume: a 10% error in ΔV* changes the exponent by 0.048 and the ratio by about 5%. A pressure 5% too high raises the ratio by 2.4%.

There is also a small question of how length is measured. For a small isotropic compression, δV/V = −P/B and V ∝ L³, so δL/L = −P/(3B) = −0.34%. The thickness of a free crystal measured under load differs by about this much from that measured after release. For an amorphous layer the change can be larger or smaller, since its elastic constants differ and it is bonded to the wafer.

The assumption most likely to fail in a device is hydrostatic pressure. Films and patterned structures usually produce different stresses along different directions. To first order in the stress, the scalar law is replaced by

ln[v(σ)/v(0)] = (1/RT) Σᵢⱼ V*ᵢⱼσᵢⱼ,

with tension counted as positive. For hydrostatic pressure σᵢⱼ = −Pδᵢⱼ, and the sum becomes −P(V*₁₁ + V*₂₂ + V*₃₃). The given −3.3 cm³/mol fixes this sum but not its three parts. If they happened to be equal, this first-order law would give exp(0.482/3) = 1.17 for 1 GPa of compression along one of the three coordinate axes, instead of 1.62. The same holds along any other direction only if the off-diagonal parts vanish. At such a stress, higher-order terms can change that number if strongly anisotropic events with different orientations contribute to the growth. For example, three equally fast orientations with V*₁₁ = −5.5, +1.1 and +1.1 cm³/mol average to −1.1 cm³/mol but give 1.31. If the three parts are unequal, the answer depends on the axis and may even be a slowdown. The factor of 1.6 should therefore not be applied to a film merely because its stress is 1 GPa.

Most of the values behind these estimates are listed in the numerical output below.

Calculated quantities

```
INPUTS (material values are rough)
temperature: 823.15 K
pressure: 1.0 GPa
activation volume: -3.3 cm3/mol
zero-pressure growth rate: 8.0 nm/min
amorphous layer: 200 nm
activation energy: 2.7 eV
bulk modulus: 98 GPa
driving force: 0.10 eV per atom
density deficit of amorphous Si: 1.8 %
model region: 10 atoms
model softening of transition state: 10 %
MAIN RESULT
activation volume per event: -5.480 A3
volume per atom in crystal: 20.024 A3
activation / atomic volume: -0.274
work term P*DV: -3300 J/mol
RT: 6844.0 J/mol
work term per event: -0.03420 eV
kT: 0.07093 eV
exponent -P*DV/RT: 0.4822
rate ratio v(P)/v(0): 1.6196
growth rate under pressure: 12.96 nm/min
regrowth time at zero pressure: 25.0 min
regrowth time under pressure: 15.4 min
equivalent temperature: 833.71 K
equivalent heating: 10.56 K
TEST OF THE ACTIVATION-VOLUME IDENTITY AT HALF PRESSURE
from slope of ln rate: -5.5418 A3
from mean volumes: -5.5418 A3
SIZE OF ERRORS AND NEGLECTED EFFECTS
ratio for DV = -3.25 cm3/mol: 1.608
ratio for DV = -3.35 cm3/mol: 1.631
rate factor for 5 K too hot: 1.258
ratio factor for 5 % more pressure: 1.024
model ln ratio, full: 0.4876
model ln ratio, linear term: 0.4805
model ln ratio, quadratic term: 0.0073
rate factor from quadratic term: 1.0073
driving-force factor, zero pressure: 0.7558
driving-force factor, under pressure: 0.7636
ratio of driving-force factors: 1.0103
elastic shortening of lengths: 0.34 %
```
